# Threshold Shift from a Trapped Sheet above a Grounded Back Plane: test program

```python
"""
Result under test: a sheet of n_t trapped electrons per area at depth s in a
buffer of thickness L, between a sharp transistor channel (z = 0) and a back
plane held at fixed potential (z = L), raises the threshold voltage by
    shift = (n_t / C_g) * (1 - s / L),
where C_g is the gate-to-channel capacitance per area.
Threshold: gate voltage at which the channel holds a fixed small density.
Units inside: nm, eV, V, electrons per nm^2. U is the electron energy, and
(kappa U')' = (e/eps0) * charge density in units of +e.
All material parameters are rough, round values in the regime of an
insulated-gate AlGaN/GaN transistor with a thin buffer and a metal back plane.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

E_EPS0 = sc.e / sc.epsilon_0 * 1e9                    # V nm
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm^2, free mass
K_B = sc.k / sc.e                                     # eV/K
CM2 = 1e-14                                           # cm^-2 -> nm^-2

# ---- inputs ----
D_INS, K_INS = 20, 7.0        # gate insulator: thickness, permittivity
D_BAR, K_BAR = 20, 9.0        # barrier
L, K_BUF = 400, 9.5           # buffer
DEPTH = 100                   # depth of the trapped sheet
N_T = 1e12 * CM2              # trapped electrons
N_TH = 1e10 * CM2             # channel density that defines threshold
POLAR = 8e12 * CM2            # fixed positive charge at the channel interface
PHI_GATE, U_BACK = 1.0, 1.0   # energy offsets of gate and back plane
MASS, GAP = 0.2, 3.4          # electron mass ratio, band gap of the buffer
T_ROOM, T_USE = 300.0, 400.0
BREAKDOWN = 3.0               # MV/cm, rough
TRAP_LEVEL, CAPTURE = 0.6, 1e-15   # eV below band edge, cm^2
SHEET_LENGTH = 2000           # lateral length of sheet
DOPING = 1e15                 # residual buffer doping, cm^-3

KT = K_B * T_ROOM
DOS = MASS / (2 * np.pi * KINETIC)   # two-dimensional density of states
STEP = 1.0
CHANNEL = D_INS + D_BAR              # node index of the channel
NODES = D_INS + D_BAR + L + 1
KAPPA = np.concatenate([np.full(D_INS, K_INS), np.full(D_BAR, K_BAR),
                        np.full(L, K_BUF)])
GATE_SUM = D_INS / K_INS + D_BAR / K_BAR   # nm
C_GATE = 1 / (E_EPS0 * GATE_SUM)           # electrons per nm^2 per V
D_EFF = K_BUF * GATE_SUM                   # gate layers as buffer thickness


def law(density, depth):
    return density / C_GATE * (1 - depth / L)


def solve_energy(top, charges, kappa, back=0.0, floating=False):
    """Electron energy on all nodes; a floating back plane has zero flux."""
    g = kappa / STEP
    ab = np.zeros((3, NODES))
    ab[0, 2:] = g[1:]
    ab[1, 1:-1] = -(g[1:] + g[:-1])
    ab[2, :-2] = g[:-1]
    ab[1, 0] = 1.0
    rhs = E_EPS0 * charges
    rhs[0] = top
    if floating:
        ab[1, -1], ab[2, -2], rhs[-1] = g[-1], -g[-1], 0.0
    else:
        ab[1, -1], rhs[-1] = 1.0, back
    return solve_banded((1, 1), ab, rhs)


def sheet(density, depth):
    traps = np.zeros(NODES)
    traps[CHANNEL + int(depth)] = density
    return traps


def fixed_charges(traps):
    charges = -traps
    charges[CHANNEL] += POLAR
    return charges


def channel_density_function(traps, kappa=KAPPA, floating=False):
    """Channel density against gate voltage, from the whole stack."""
    zero = np.zeros(NODES)
    base = solve_energy(PHI_GATE, fixed_charges(traps), kappa, U_BACK,
                        floating)[CHANNEL]
    lever = solve_energy(1.0, zero, kappa, 0.0, floating)[CHANNEL]
    unit = zero.copy()
    unit[CHANNEL] = -1.0
    response = solve_energy(0.0, unit, kappa, 0.0, floating)[CHANNEL]

    def filled(u):
        return DOS * KT * np.logaddexp(0.0, -u / KT)

    def density(gate_voltage):
        u0 = base - lever * gate_voltage
        high = u0 + response * filled(u0) + 1e-6
        u = brentq(lambda x: x - u0 - response * filled(x), u0, high,
                   xtol=1e-13)
        return filled(u)
    return density


def threshold(traps, kappa=KAPPA, floating=False):
    density = channel_density_function(traps, kappa, floating)
    return brentq(lambda v: density(v) - N_TH, -20.0, 5.0, xtol=1e-12)


def profile_at_threshold(traps):
    charges = fixed_charges(traps)
    charges[CHANNEL] -= N_TH
    return solve_energy(PHI_GATE - threshold(traps), charges, KAPPA, U_BACK)


EMPTY = np.zeros(NODES)
vt_empty = threshold(EMPTY)

# ---- linear law from the definition of threshold ----
depth_list = [20, 100, 200, 300, 380, 399]
numeric_shift = {s: threshold(sheet(N_T, s)) - vt_empty for s in depth_list}
for s in depth_list:
    assert abs(numeric_shift[s] - law(N_T, s)) < 1e-7

# ---- buffer permittivity cancels; a layered buffer needs electrical depth ----
other = KAPPA.copy()
other[CHANNEL:] = 15.0
assert abs(threshold(sheet(N_T, 100), other) - threshold(EMPTY, other)
           - law(N_T, 100)) < 1e-7
layered = KAPPA.copy()
layered[CHANNEL + 200:] = 5.0
layered_shift = threshold(sheet(N_T, 300), layered) - threshold(EMPTY, layered)
remaining = (100 / 5.0) / (200 / K_BUF + 200 / 5.0)
assert abs(layered_shift - N_T / C_GATE * remaining) < 1e-7
assert abs(layered_shift - law(N_T, 300)) > 0.01

# ---- spread charge acts through its mean depth ----
z_nodes = np.arange(NODES) - CHANNEL
cloud = np.where((z_nodes > 0) & (z_nodes < L),
                 np.exp(-z_nodes / 120.0), 0.0)
cloud *= N_T / cloud.sum()
mean_depth = (cloud * z_nodes).sum() / N_T
assert abs(threshold(cloud) - vt_empty - law(N_T, mean_depth)) < 1e-7

# ---- floating back plane: no dependence on depth ----
vt_float = threshold(EMPTY, floating=True)
float_shift = [threshold(sheet(N_T, s), floating=True) - vt_float
               for s in (100, 380)]
assert max(abs(x - N_T / C_GATE) for x in float_shift) < 1e-6

# ---- fixed energy rise of the sheet instead of fixed density ----
profile_empty = profile_at_threshold(EMPTY)
RISE = 0.5
pinned = {}
for s in (200, 380):
    node = CHANNEL + s
    rise = profile_at_threshold(sheet(N_T, s))[node] - profile_empty[node]
    pinned[s] = threshold(sheet(N_T * RISE / rise, s)) - vt_empty
    assert abs(pinned[s] - D_EFF * RISE / s) < 1e-6

# ---- two-dimensional Green function between gate and back plane ----
HEIGHT = L + D_EFF


def line_energy(x, depth):
    a, b = np.pi * D_EFF / HEIGHT, np.pi * (D_EFF + depth) / HEIGHT
    ratio = (np.cos(a - b) - np.cos(a + b)) / (
        np.cosh(np.pi * x / HEIGHT) - np.cos(a - b))
    return E_EPS0 / (4 * np.pi * K_BUF) * np.log1p(ratio)


def strip_shift(half_length):
    area = 2 * quad(line_energy, 0, half_length, args=(DEPTH,), limit=200)[0]
    return N_T * area * HEIGHT / L


assert abs(strip_shift(15 * HEIGHT) - law(N_T, DEPTH)) < 1e-6
edge_loss = 1 - strip_shift(SHEET_LENGTH / 2) / law(N_T, DEPTH)

# ---- on-state loss of channel electrons at zero gate voltage ----
on_empty = channel_density_function(EMPTY)(0.0)
on_loss = on_empty - channel_density_function(sheet(N_T, DEPTH))(0.0)
sharp_loss = N_T * (1 - DEPTH / L)
c_back = K_BUF / (E_EPS0 * L)
assert abs(on_loss / (sharp_loss / (1 + (C_GATE + c_back) / DOS)) - 1) < 3e-3

# ---- finite channel width: subbands behind a hard wall at the interface ----
DZ = 0.25
z = np.arange(1, 1000) * DZ


def subbands(u_edge, density, depth, mass_z, vectors=False):
    slope = (U_BACK - u_edge) / L + E_EPS0 * density * (1 - depth / L) / K_BUF
    energy = (u_edge + slope * z
              - E_EPS0 * density / K_BUF * np.maximum(z - depth, 0))
    hop = KINETIC / mass_z / DZ**2
    result = eigh_tridiagonal(energy + 2 * hop, np.full(len(z) - 1, -hop),
                              eigvals_only=not vectors, select='v',
                              select_range=(-1.0, 0.6))
    return slope, result


def wide_threshold(density, depth, kt=KT, mass_z=MASS):
    """Threshold up to a constant, and band edge at the interface."""
    def mismatch(u_edge):
        levels = subbands(u_edge, density, depth, mass_z)[1]
        return np.log(DOS * kt * np.log1p(np.exp(-levels / kt)).sum() / N_TH)
    u_edge = brentq(mismatch, -0.1, 0.3, xtol=1e-12)
    slope = subbands(u_edge, density, depth, mass_z)[0]
    return -u_edge + slope * D_EFF, u_edge


wide_empty, edge_empty = wide_threshold(0.0, DEPTH)
wide_shift = {s: wide_threshold(N_T, s)[0] - wide_empty
              for s in (100, 200, 300, 380)}
hot_shift = (wide_threshold(N_T, DEPTH, K_B * T_USE)[0]
             - wide_threshold(0.0, DEPTH, K_B * T_USE)[0])
heavy_shift = (wide_threshold(N_T, DEPTH, KT, 1.1 * MASS)[0]
               - wide_threshold(0.0, DEPTH, KT, 1.1 * MASS)[0])

# lowest level against the Airy result for a triangular well
edge_trapped = wide_threshold(N_T, DEPTH)[1]
slope_trapped, levels_trapped = subbands(edge_trapped, N_T, DEPTH, MASS)
airy_level = -ai_zeros(1)[0][0] * (KINETIC / MASS * slope_trapped**2)**(1 / 3)
assert abs((levels_trapped[0] - edge_trapped) / airy_level - 1) < 3e-3

# weak sheet: extra shift set by the mean depth of the responding electrons
_, (levels, waves) = subbands(edge_empty, 0.0, DEPTH, MASS, vectors=True)
weights = 1 / (1 + np.exp(levels / KT))
centroid = (weights * (waves**2 * z[:, None]).sum(axis=0)).sum() / weights.sum()
weak = 1e9 * CM2
weak_numeric = wide_threshold(weak, 380)[0] - wide_empty
weak_slope = E_EPS0 * weak * (1 - 380 / L) / K_BUF
weak_formula = weak_slope * (D_EFF + centroid * (1 + D_EFF / L)
                             / (1 - centroid / L))
assert abs(weak_numeric / weak_formula - 1) < 3e-3
weak_ratio = weak_numeric / law(weak, 380)

# ---- fields, valence edge, emission, tunnelling ----
profile = profile_at_threshold(sheet(N_T, DEPTH))
field = np.diff(profile) / STEP * 10          # MV/cm
field_empty = np.diff(profile_empty) / STEP * 10
largest_field = max(abs(field).max(), abs(field_empty).max())
assert largest_field < BREAKDOWN
top_edge = max(profile_at_threshold(sheet(N_T, s))[CHANNEL:].max()
               for s in range(10, L, 10))
assert top_edge < GAP


def emission_time(temperature):
    kt = sc.k * temperature
    mass = MASS * sc.m_e
    band_density = 2 * (mass * kt / (2 * np.pi * sc.hbar**2))**1.5
    speed = np.sqrt(3 * kt / mass)
    return np.exp(TRAP_LEVEL * sc.e / kt) / (CAPTURE * 1e-4 * speed
                                          * band_density)


pull = field[CHANNEL + DEPTH - 1] / 10        # eV/nm on the channel side
exit_length = TRAP_LEVEL / pull
assert exit_length < DEPTH
tunnel_exponent = 2 * quad(lambda x: np.sqrt(
    max(TRAP_LEVEL - pull * x, 0.0) * MASS / KINETIC), 0, exit_length)[0]
doping_shift = DOPING * 1e-21 * L / 2 / C_GATE

# ---- main result in atomic units ----
BOHR = sc.physical_constants['Bohr radius'][0] * 1e9
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
shift_au = (4 * np.pi * N_T * BOHR**2 * GATE_SUM / BOHR * (1 - DEPTH / L))
assert abs(shift_au * HARTREE - numeric_shift[DEPTH]) < 1e-6

# ---- output ----
print(f"insulator: {D_INS} nm, kappa {K_INS}; barrier: {D_BAR} nm, kappa {K_BAR}")
print(f"buffer: {L} nm, kappa {K_BUF}; sheet depth: {DEPTH} nm")
print(f"trapped density: {N_T/CM2:.2e} cm^-2")
print(f"threshold channel density: {N_TH/CM2:.2e} cm^-2")
print(f"fixed interface charge: {POLAR/CM2:.2e} cm^-2")
print(f"gate offset {PHI_GATE} eV, back-plane offset {U_BACK} eV")
print(f"mass ratio {MASS}, gap {GAP} eV, temperatures {T_ROOM:.0f}, {T_USE:.0f} K")
print(f"sum of d/kappa of gate layers: {GATE_SUM:.4f} nm")
print(f"gate layers as equivalent buffer thickness: {D_EFF:.2f} nm")
print(f"gate capacitance: {C_GATE/CM2:.4e} electrons per cm^2 per V")
print(f"shift for a sheet at the channel, n_t/C_g: {N_T/C_GATE:.4f} V")
print(f"threshold without traps: {vt_empty:.4f} V")
print(f"threshold with traps: {vt_empty + numeric_shift[DEPTH]:.4f} V")
for s in depth_list:
    print(f"depth {s} nm: shift solved {numeric_shift[s]:.5f} V,"
          f" law {law(N_T, s):.5f} V")
print(f"main shift in atomic units: {shift_au:.5f} hartree per electron")
print(f"image charge on channel side: {sharp_loss/CM2:.3e} cm^-2")
print(f"image charge on back plane: {N_T*DEPTH/L/CM2:.3e} cm^-2")
print(f"layered buffer (kappa 5 beyond 200 nm), depth 300 nm: {layered_shift:.4f} V")
print(f"spread charge, mean depth {mean_depth:.1f} nm: {law(N_T, mean_depth):.4f} V")
print(f"floating plane, depths 100, 380 nm: {float_shift[0]:.4f}, {float_shift[1]:.4f} V")
print(f"fixed rise {RISE} eV, depths 200, 380 nm: {pinned[200]:.4f}, {pinned[380]:.4f} V")
print(f"on-state density at zero gate voltage: {on_empty/CM2:.3e} cm^-2")
print(f"on-state loss, solved: {on_loss/CM2:.3e} cm^-2")
print(f"on-state loss as share of channel: {100*on_loss/on_empty:.2f} %")
for s, value in wide_shift.items():
    print(f"finite channel width, depth {s} nm: {value:.4f} V,"
          f" {100*(value/law(N_T, s)-1):.1f} % above law")
print(f"finite width at {T_USE:.0f} K, depth {DEPTH} nm: {hot_shift:.4f} V")
print(f"finite width, 10 % heavier growth-axis mass: {heavy_shift:.4f} V")
print(f"mean depth of responding electrons, no traps: {centroid:.2f} nm")
print(f"weak sheet near back plane: shift / law = {weak_ratio:.4f}")
print(f"sheet length {SHEET_LENGTH} nm: loss at its centre {100*edge_loss:.3f} %")
print(f"mean spacing of trapped electrons: {1/np.sqrt(N_T):.1f} nm")
print(f"doping {DOPING:.0e} cm^-3, if fully recharged: {1000*doping_shift:.1f} mV")
print(f"buffer field, channel side of sheet: {field[CHANNEL+DEPTH-1]:.4f} MV/cm")
print(f"buffer field, back side of sheet: {field[CHANNEL+DEPTH]:.4f} MV/cm")
print(f"largest field in stack at threshold: {largest_field:.3f} MV/cm (rough limit {BREAKDOWN})")
print(f"conduction edge at sheet above Fermi level: {profile[CHANNEL+DEPTH]:.3f} eV")
print(f"highest conduction edge in buffer at threshold, over all sheet depths: {top_edge:.3f} eV")
print(f"threshold density / (density of states x kT): {N_TH/(DOS*KT):.5f}")
print(f"trap level {TRAP_LEVEL} eV, capture cross-section {CAPTURE:.0e} cm^2")
print(f"zero-field emission time at {T_ROOM:.0f} K: {emission_time(T_ROOM):.2e} s")
print(f"zero-field emission time at {T_USE:.0f} K: {emission_time(T_USE):.2e} s")
print(f"tunnelling exponent out of trap: {tunnel_exponent:.1f}")
print("all tests passed")
```

Running it gives:

```
insulator: 20 nm, kappa 7.0; barrier: 20 nm, kappa 9.0
buffer: 400 nm, kappa 9.5; sheet depth: 100 nm
trapped density: 1.00e+12 cm^-2
threshold channel density: 1.00e+10 cm^-2
fixed interface charge: 8.00e+12 cm^-2
gate offset 1.0 eV, back-plane offset 1.0 eV
mass ratio 0.2, gap 3.4 eV, temperatures 300, 400 K
sum of d/kappa of gate layers: 5.0794 nm
gate layers as equivalent buffer thickness: 48.25 nm
gate capacitance: 1.0880e+12 electrons per cm^2 per V
shift for a sheet at the channel, n_t/C_g: 0.9191 V
threshold without traps: -6.3788 V
threshold with traps: -5.6894 V
depth 20 nm: shift solved 0.87316 V, law 0.87316 V
depth 100 nm: shift solved 0.68934 V, law 0.68934 V
depth 200 nm: shift solved 0.45956 V, law 0.45956 V
depth 300 nm: shift solved 0.22978 V, law 0.22978 V
depth 380 nm: shift solved 0.04596 V, law 0.04596 V
depth 399 nm: shift solved 0.00230 V, law 0.00230 V
main shift in atomic units: 0.02533 hartree per electron
image charge on channel side: 7.500e+11 cm^-2
image charge on back plane: 2.500e+11 cm^-2
layered buffer (kappa 5 beyond 200 nm), depth 300 nm: 0.3011 V
spread charge, mean depth 105.6 nm: 0.6764 V
floating plane, depths 100, 380 nm: 0.9191, 0.9191 V
fixed rise 0.5 eV, depths 200, 380 nm: 0.1206, 0.0635 V
on-state density at zero gate voltage: 6.685e+12 cm^-2
on-state loss, solved: 7.386e+11 cm^-2
on-state loss as share of channel: 11.05 %
finite channel width, depth 100 nm: 0.7858 V, 14.0 % above law
finite channel width, depth 200 nm: 0.5341 V, 16.2 % above law
finite channel width, depth 300 nm: 0.2768 V, 20.5 % above law
finite channel width, depth 380 nm: 0.0595 V, 29.4 % above law
finite width at 400 K, depth 100 nm: 0.8045 V
finite width, 10 % heavier growth-axis mass: 0.7842 V
mean depth of responding electrons, no traps: 14.40 nm
weak sheet near back plane: shift / law = 1.3468
sheet length 2000 nm: loss at its centre 0.073 %
mean spacing of trapped electrons: 10.0 nm
doping 1e+15 cm^-3, if fully recharged: 18.4 mV
buffer field, channel side of sheet: 0.1644 MV/cm
buffer field, back side of sheet: -0.0261 MV/cm
largest field in stack at threshold: 2.036 MV/cm (rough limit 3.0)
conduction edge at sheet above Fermi level: 1.783 eV
highest conduction edge in buffer at threshold, over all sheet depths: 2.498 eV
threshold density / (density of states x kT): 0.00463
trap level 0.6 eV, capture cross-section 1e-15 cm^2
zero-field emission time at 300 K: 2.05e-01 s
zero-field emission time at 400 K: 3.48e-04 s
tunnelling exponent out of trap: 86.4
all tests passed
```
